# Axial Acid Displacement During a Millisecond Laser Bake

**Question.** A chemically amplified resist is heated by a laser for 2 ms after exposure. Suppose that the photogenerated acid is very mobile at the bake temperature, with a diffusivity of $1000\ \mathrm{nm^2/s}$. How far does the acid move along one axis, how does that distance scale with diffusivity and time, and how much does it blur a line pattern of 32 nm pitch?

**Answer.** The measure used here is the root-mean-square (RMS) displacement along one Cartesian axis, called the axial displacement. It is a width, not a maximum range. The first estimate takes the diffusivity $D$ as constant for the whole bake time $t$ and uniform in space. The film is treated as unbounded, and the acid is neither captured nor pulled by a field. The effects of a changing diffusivity, of the film surfaces and of capture are discussed below; the effect of a field is not treated.

## The mean-square displacement

Let $c(x,t)$ be the probability density of the axial displacement $x$ of an acid molecule that starts at $x=0$, so that $\int c\,dx=1$. Fick's law gives the flux $J=-D\,\partial c/\partial x$. Conservation, $\partial c/\partial t=-\partial J/\partial x$, then gives

$$\frac{\partial c}{\partial t}=D\frac{\partial^2 c}{\partial x^2}.$$

Multiply by $x^2$, integrate over all $x$, and integrate the right side by parts twice:

$$\frac{d\langle x^2\rangle}{dt}=D\int x^2\frac{\partial^2 c}{\partial x^2}\,dx
=D\left[x^2\frac{\partial c}{\partial x}-2xc\right]_{-\infty}^{\infty}+2D\int c\,dx .$$

The bracket vanishes because $c$ and its slope fall off faster than any power of $x$. The last integral is 1. Hence $d\langle x^2\rangle/dt=2D$, and since the displacement starts at zero,

$$\langle x^2\rangle=2Dt,\qquad \sigma\equiv\sqrt{\langle x^2\rangle}=\sqrt{2Dt}.$$

For the stated values,

$$\sigma=\sqrt{2\times1000\ \mathrm{nm^2/s}\times0.002\ \mathrm{s}}=\sqrt{4\ \mathrm{nm^2}}=2\ \mathrm{nm}.$$

In the other common unit, the diffusivity is $10^{-11}\ \mathrm{cm^2/s}$. The three axes contribute equally in an isotropic film, so the full three-dimensional RMS distance is $\sqrt{6Dt}=3.46$ nm.

The square root governs the scaling. Doubling either the diffusivity or the time lengthens the displacement by a factor $\sqrt2$. To reach 10 nm in the same 2 ms, the diffusivity would have to be

$$D=\frac{(10\ \mathrm{nm})^2}{2\times0.002\ \mathrm{s}}=25\,000\ \mathrm{nm^2/s},$$

which is 25 times the value assumed: a fivefold distance costs a factor of $5^2$. Conversely, a hot-plate bake of 60 s gives the same 2 nm if $D=4\ \mathrm{nm^2}/(2\times60\ \mathrm{s})=0.033\ \mathrm{nm^2/s}$. A diffusivity that sounds large per second is therefore modest when the bake lasts milliseconds.

## What the motion looks like

A continuous diffusion equation might seem doubtful for a displacement of a few molecular sizes. A hopping picture shows what the RMS result requires. Let the acid make independent hops of length $a$ in random directions, at an average total rate $\nu$. After $N$ hops the displacement is $\mathbf r=\sum_i\mathbf a_i$, and

$$\langle r^2\rangle=\sum_i\langle a_i^2\rangle+\sum_{i\ne j}\langle\mathbf a_i\cdot\mathbf a_j\rangle=Na^2,$$

because independent random directions make each cross term average to zero. Averaging over the number of hops replaces $N$ by $\nu t$. One axis carries a third of the total, so $\langle x^2\rangle=\nu ta^2/3$. Comparison with $2Dt$ gives

$$D=\frac{\nu a^2}{6}.$$

With a rough hop length of 0.5 nm, $\nu=6\times1000/0.5^2=24\,000\ \mathrm{s^{-1}}$, or 48 hops on average in 2 ms. The RMS formula needs no limit of small hops. It needs hops that are independent in direction and that occur at a steady rate, so that their mean number is $\nu t$. Broadly distributed waiting times, as may occur in a glassy polymer, can break the second condition over a few tens of hops. If a hop tends to be followed by a return, the cross terms are negative, and a diffusivity inferred from the hop rate alone would be too large.

The distribution has tails beyond its RMS width. The point-source solution is

$$c(x,t)=\frac{1}{\sqrt{4\pi Dt}}\exp\left(-\frac{x^2}{4Dt}\right).$$

To see that it solves the equation, differentiate. Both $\partial c/\partial t$ and $D\,\partial^2c/\partial x^2$ equal $c\,[x^2/(4Dt^2)-1/(2t)]$. The fraction displaced by more than $X$ in either direction follows with the substitution $u=x/\sqrt{4Dt}$:

$$P(|x|>X)=2\int_X^\infty c\,dx=\frac{2}{\sqrt\pi}\int_{X/\sqrt{4Dt}}^\infty e^{-u^2}du=\operatorname{erfc}\left(\frac{X}{\sqrt{4Dt}}\right).$$

For $X=4$ nm this is $\operatorname{erfc}(4/\sqrt8)$, or about 4.6 %. A few acids in a hundred thus end the bake more than twice the RMS distance from their start along the chosen axis. The fraction that gets this far at some time during the bake is about twice as large, near 9 %, because a path that reaches 4 nm is equally likely to end inside or outside that distance.

## How much a line pattern blurs

Let the initial acid concentration vary across the lines as $c_0[1+m\cos(qx)]$, where $m$ is the modulation and $q=2\pi/p$ for pitch $p$. Diffusion leaves the mean $c_0$ unchanged. Two derivatives of the cosine give $-q^2$, so the modulation obeys $dm/dt=-Dq^2m$, and

$$\frac{m(t)}{m(0)}=e^{-b},\qquad b=q^2Dt=\frac{2\pi^2\sigma^2}{p^2}.$$

The last form uses $Dt=\sigma^2/2$. At a pitch of 32 nm,

$$b=\left(\frac{2\pi}{32\ \mathrm{nm}}\right)^2\times2\ \mathrm{nm^2}=0.077,\qquad e^{-b}=0.926.$$

The acid pattern loses about 7 % of its initial modulation by the end of the bake.

The developer responds to deprotected polymer, which accumulates while the acid moves. At low conversion, with a deprotection rate proportional to the local acid concentration and a constant rate coefficient, the deprotection follows the time integral of the acid. Its modulation, relative to that of the initial acid, is

$$\frac1t\int_0^t e^{-q^2Dt'}\,dt'=\frac{1-e^{-b}}{b}=0.962.$$

The loss is now about 4 %. For small $b$ the two factors are $1-b$ and $1-b/2$, so the loss is halved. The reason is that deprotection also records the early part of the bake, when the acid has moved less. In both cases the small loss grows as $(\sigma/p)^2$: at fixed $\sigma$, halving the pitch makes $b$ four times larger.

## A pulse that heats and cools

The estimate so far holds the diffusivity at $1000\ \mathrm{nm^2/s}$ for the full 2 ms. Suppose instead that this is the value $D_p$ at the peak of a temperature pulse. If $D$ changes with time but remains uniform in space, the integration by parts is unchanged, and

$$\langle x^2\rangle=2\int D(t)\,dt=2D_pt_{\mathrm{eff}},\qquad t_{\mathrm{eff}}=\int\frac{D(t)}{D_p}\,dt.$$

Take a Gaussian pulse of full width $w$ at half maximum, $T(t)=T_b+\Delta T\exp(-4\ln2\,t^2/w^2)$, with peak temperature $T_p=T_b+\Delta T$. Let the diffusivity follow an Arrhenius law with activation energy $E$:

$$\ln\frac{D}{D_p}=-\frac{E}{k_B}\left(\frac1T-\frac1{T_p}\right)=-\frac{E\,(T_p-T)}{k_BT\,T_p}.$$

Near the peak, $T$ in the denominator may be replaced by $T_p$, and the temperature deficit is $T_p-T\approx\Delta T\,(4\ln2)\,t^2/w^2$. Therefore

$$D\approx D_p\exp\left(-4\ln2\,\frac{s\,t^2}{w^2}\right),\qquad s=\frac{E\,\Delta T}{k_BT_p^2}.$$

The Gaussian integral $\int e^{-\alpha t^2}dt=\sqrt{\pi/\alpha}$, with $\alpha=4s\ln2/w^2$, gives

$$t_{\mathrm{eff}}\approx w\sqrt{\frac{\pi}{4s\ln2}}.$$

This is the leading result for large $s$, when diffusion is confined to the neighbourhood of the peak. With $\tau=4\ln2\,t^2/w^2$, the next order is $\ln(D/D_p)=-s[\tau-(\tfrac12-\Delta T/T_p)\tau^2+\dots]$, so the estimate is especially close when $\Delta T/T_p$ is near $\tfrac12$, as in the example below. For a pulse from 25 °C to 250 °C, $\Delta T=225$ K and $T_p=523$ K. With $E=1.0$ eV, $s=9.54$. For $w=2$ ms the formula gives $t_{\mathrm{eff}}=0.689$ ms. Numerical quadrature of the full Arrhenius expression over the 8 ms centred on the peak gives 0.694 ms (diffusion at the base temperature is negligible over such a time), and hence

$$\sigma=\sqrt{2\times1000\times0.000694}\ \mathrm{nm}=1.18\ \mathrm{nm}.$$

The difference from 2 nm comes from the steep temperature dependence. At half the temperature rise the diffusivity is only $2.3\ \mathrm{nm^2/s}$, so the flanks of the pulse add little. For this pulse the square-pulse estimate is too high by about 70 % relative to 1.18 nm. The figure depends on the assumed activation energy and pulse shape: $E=0.5$ and $2$ eV give 1.4 and 1.0 nm, and a pulse of the same half-width with a sharp peak, as from a heat flux switched on and then off, gives about 0.8 nm. If $1000\ \mathrm{nm^2/s}$ were instead the time average of $D$ over a 2 ms bake, the result would return to 2 nm, since the time integral of $D$ alone sets the displacement.

## The surfaces of the film

Displacement in the plane of the film is unaffected by its top and bottom surfaces if these merely reflect the acid. Displacement along the normal is reduced when averaged over the starting depths. Consider one wall at $z=0$ and an acid starting at depth $z_0$. If its displacement without the wall would be $y$, reflection puts it at $|z_0+y|$. Its squared displacement is then

$$(|z_0+y|-z_0)^2=y^2-2z_0\left[|z_0+y|-(z_0+y)\right].$$

The bracket is zero unless $y<-z_0$. With $u=-y$, it equals $2(u-z_0)$ for $u>z_0$, so the reduction is $4z_0(u-z_0)$. For starting depths spread uniformly through a film of thickness $L$, the depth integral is

$$\int_0^u4z_0(u-z_0)\,dz_0=4\left(\frac{u^3}{2}-\frac{u^3}{3}\right)=\frac{2u^3}{3}.$$

The Gaussian average of $u^3$ over positive $u$ is

$$\frac{1}{\sigma\sqrt{2\pi}}\int_0^\infty u^3e^{-u^2/2\sigma^2}du=\frac{2\sigma^4}{\sigma\sqrt{2\pi}}=\sqrt{\frac2\pi}\,\sigma^3.$$

Dividing by $L$ and counting both walls, which act separately when $\sigma\ll L$, gives

$$\langle x^2\rangle_{\mathrm{normal}}\approx\sigma^2-\frac43\sqrt{\frac2\pi}\,\frac{\sigma^3}{L}.$$

For $\sigma=2$ nm and $L=40$ nm, the reduction is $0.21\ \mathrm{nm^2}$ out of $4\ \mathrm{nm^2}$. The RMS displacement along the normal falls from 2 to 1.95 nm, a small correction.

## Model and real resist

The example is set in the regime of a chemically amplified resist film tens of nanometres thick under a millisecond laser bake. Its diffusivity, activation energy and hop length are assumed round values; none describes a particular resist. The largest effects sized here act through the diffusivity, by its course during the pulse or by its value. The temperature pulse above lowers the displacement from 2 to 1.18 nm. In the other direction, the polymer might be softer than assumed. If such softening raised $D$ fivefold above the assumed value throughout a square 2 ms pulse, $\sigma$ would become $\sqrt5\times2=4.5$ nm, and $b$ would rise to about 0.39, no longer a small blur at 32 nm pitch. An error of 10 K in the peak temperature has a smaller effect: with $E=1.0$ eV, a peak hotter by that amount gives $D=1516\ \mathrm{nm^2/s}$ and $\sigma=2.5$ nm for the square pulse.

Softening that varies from place to place needs more than a larger $D$. With $D(x)$ in Fick's law, one integration by parts gives $d\langle x^2\rangle/dt=2\int xJ\,dx$, and a second gives

$$\frac{d\langle x^2\rangle}{dt}=2\left\langle D+x\frac{dD}{dx}\right\rangle.$$

The gradient term can have either sign, so $\sqrt{2Dt}$ with a local value of $D$ is then no longer reliable. The term belongs to the Fick form of the flux. Hops whose rate is set by the site of departure obey $\partial c/\partial t=\partial^2(Dc)/\partial x^2$ instead and give $d\langle x^2\rangle/dt=2\langle D\rangle$; which form applies depends on the microscopic mechanism.

Capture by a base acts differently. If an acid is captured at time $t'<t$, at a moment independent of its path, its mean-square displacement stops at $2Dt'$. Such capture shortens the average displacement of the original acid population. Capture that depends on position can also reshape the pattern, which this estimate does not describe.

Heat crosses the film much faster than acid does. For a rough thermal diffusivity of $0.1\ \mathrm{mm^2/s}$, or $10^{11}\ \mathrm{nm^2/s}$, the time to cross 40 nm is about $L^2/\alpha_T=1600/10^{11}\ \mathrm{s}=16$ ns. This is far below 2 ms, so the film follows its boundaries without delay. One temperature through the thickness then holds if the light is absorbed in the substrate. If it is absorbed in the resist, the heat flux $q_h$ that warms the substrate crosses the film and sustains a drop of up to $q_hL/\kappa$. Driving a silicon surface through this pulse takes roughly $8\times10^7\ \mathrm{W/m^2}$, and with $\kappa\approx0.2\ \mathrm{W/(m\,K)}$ the drop is of order 10 K, enough to change $D$ across the film by tens of percent.

## Short time and equal chemistry

A displacement of 2 nm does not by itself show that a laser bake blurs less than a hot plate. The two must be compared at equal deprotection. Let $k$ be the deprotection rate per protected group at a given acid concentration, and let $K=kt$ have the value that gives the required deprotected fraction, $1-e^{-K}$. At constant temperature, $t=K/k$, and

$$\sigma^2=2Dt=2K\frac{D}{k}.$$

At fixed $K$ and acid concentration, the bake time has dropped out, and the ratio $D/k$ decides. If $D$ and $k$ follow Arrhenius laws with activation energies $E_D$ and $E_k$, then $D/k\propto\exp[-(E_D-E_k)/k_BT]$. A hotter, shorter bake reduces the displacement if $E_k>E_D$ and increases it if $E_k<E_D$. This rule holds while the chemical step limits the rate. The acid must also reach the protected groups, so $k$ cannot much exceed the encounter rate $4\pi RDn$ for reaction radius $R$ and acid number density $n$. In that limit $k\propto D$, and $\sigma^2$ levels off near $K/(2\pi Rn)$ whatever the temperature. For the rough values $K=1$, $R=0.5$ nm and $n=0.05\ \mathrm{nm^{-3}}$ this floor is about 2.5 nm, the same size as the displacement estimated here. The 2 nm estimate gives the RMS displacement for a given diffusivity and time; whether those 2 ms suffice for the chemistry is a separate question.

Numbers in the example were calculated in double precision.
